**Internal states and dilute defect concentrations**

The program tests $c_q = N z_q e^{-G_q/kT}$, where $N$ is the site density, $G_q$ the formation free energy of one labelled internal state in charge state $q$, and $z_q$ the Boltzmann sum over orientations and spins. It asserts the full occupation formula against an enumeration of every state of a three-site lattice, and the most probable defect number against a direct search. Further assertions cover orientation and pair counting, two coupled spins, the weak-splitting expansion, the Arrhenius slope and the shifted charge-state level. For doubly charged acceptors balanced by holes, a numerical neutrality solution confirms that eight internal states double the concentration. In the GaN model at 1400 K, $z = 7.32$ for the 2− vacancy makes it more abundant than the 3− vacancy and raises the total by a factor of 3.6. The defect energies are round model parameters, not computed or measured values. The output also sizes omitted effects; the assumed vibrational softening alone gives a factor of 3.6.

## Program and output

```python
"""
Result under test: dilute defects at fixed chemical potentials obey
    c_q = N * z_q * exp(-G_q/kT),   z_q = sum_i exp(-e_i/kT),
where N = site density, q = charge state, G_q = formation free energy of one
labelled internal state, e_i = internal energies (orientation and spin).
For degenerate states z_q = (number of orientations)*(2S+1).
Example: cation vacancy in wurtzite GaN, round model parameters.
Energies are in eV, concentrations in cm^-3, temperatures in K.
Fermi level and defect levels are measured from the conduction-band edge.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammaln

k_ev = const.k / const.e
mu_b = const.physical_constants["Bohr magneton in eV/T"][0]

# ---------- chosen model parameters ----------
T = 1400.0
kT = k_ev * T
N_site = 4.4e22
N_donor = 1.0e17
mass_e, mass_h = 0.2, 1.5
gap = 2.8                 # rough gap at the anneal temperature
G3_edge = 0.5             # G of the 3- state with Fermi level at band edge
level_32 = -0.7           # 3-/2- level without degeneracy
level_21 = -1.2           # 2-/1- level without degeneracy
delta = 0.05              # axial minus basal hole energy
hop = 0.01                # hole tunnelling between nitrogen neighbours
J = 0.05                  # singlet minus triplet energy, two-hole state
eps_r = 9.0
field = 1.0               # tesla


def internal_hamiltonian(split, tunnel, b_tesla):
    """Four hole positions times spin 1/2; first position is axial."""
    place = np.diag([split, 0.0, 0.0, 0.0])
    place = place - tunnel * (np.ones((4, 4)) - np.eye(4))
    spin = mu_b * b_tesla * np.diag([1.0, -1.0])
    return np.kron(place, np.eye(2)) + np.kron(np.eye(4), spin)


def z_hole(thermal):
    return 2.0 * (3.0 + np.exp(-delta / thermal))


z2, z3 = z_hole(kT), 1.0
levels = np.linalg.eigvalsh(internal_hamiltonian(delta, 0.0, 0.0))
assert abs(np.exp(-levels / kT).sum() / z2 - 1) < 1e-12

# ---------- test: every microstate of a three-site lattice ----------
G2_test, G3_test = 0.45, 0.30
states = [(0, 0.0)] + [(2, G2_test + e) for e in levels] + [(3, G3_test)]
total = count2 = count3 = 0.0
for config in itertools.product(states, repeat=3):
    weight = np.exp(-sum(s[1] for s in config) / kT)
    total += weight
    count2 += weight * sum(s[0] == 2 for s in config)
    count3 += weight * sum(s[0] == 3 for s in config)
x2 = z2 * np.exp(-G2_test / kT)
x3 = z3 * np.exp(-G3_test / kT)
assert abs(count2 / total / 3 - x2 / (1 + x2 + x3)) < 1e-12
assert abs(count3 / total / 3 - x3 / (1 + x2 + x3)) < 1e-12

# ---------- test: most probable number in the canonical count ----------
sites = 1_000_000
n = np.arange(1, 100_000)
log_weight = (gammaln(sites + 1) - gammaln(n + 1) - gammaln(sites - n + 1)
              + n * (np.log(z2) - 6.0))
x = z2 * np.exp(-6.0)
# the maximum is an integer, so the continuous formula may differ by up to one
assert abs(n[np.argmax(log_weight)] - sites * x / (1 + x)) < 2

# ---------- test: orientations from the wurtzite site group ----------
group = []
for m in range(3):
    a = 2 * np.pi * m / 3
    rot = np.array([[np.cos(a), -np.sin(a), 0],
                    [np.sin(a), np.cos(a), 0], [0, 0, 1]])
    group += [rot, rot @ np.diag([1, -1, 1])]
orbit_sizes = []
for bond in (np.array([np.sqrt(8) / 3, 0, -1 / 3]), np.array([0, 0, 1.0])):
    images = [op @ bond for op in group]
    distinct = {tuple(np.round(v, 8) + 0.0) for v in images}
    unchanged = sum(np.allclose(v, bond) for v in images)
    assert len(distinct) == len(group) // unchanged
    orbit_sizes.append(len(distinct))
assert orbit_sizes == [3, 1]

# ---------- test: distinct nearest-neighbour pairs on periodic fcc ----------
points = [p for p in itertools.product(range(4), repeat=3) if sum(p) % 2 == 0]
pairs = 0
for p, r in itertools.combinations(points, 2):
    d = [min((a - b) % 4, (b - a) % 4) for a, b in zip(p, r)]
    pairs += sorted(d) == [0, 1, 1]
pairs_per_site = pairs / len(points)
assert pairs_per_site == 12 / 2

# ---------- test: two coupled spins ----------
sx = np.array([[0, 1], [1, 0]], complex) / 2
sy = np.array([[0, -1j], [1j, 0]]) / 2
sz = np.diag([1.0, -1.0]) / 2
pair_levels = np.linalg.eigvalsh(-J * sum(np.kron(s, s) for s in (sx, sy, sz)))
z_pair = np.exp(-(pair_levels - pair_levels[0]) / kT).sum()
assert abs(z_pair - (3 + np.exp(-J / kT))) < 1e-12


# ---------- test: weak splitting, remainder must be third order ----------
def expansion_error(scale):
    h = scale * internal_hamiltonian(delta, hop, field) / kT
    exact = np.log(np.exp(-np.linalg.eigvalsh(h)).sum())
    mean = np.trace(h) / 8
    variance = np.trace(h @ h) / 8 - mean**2
    return exact - (np.log(8) - mean + variance / 2)


order_ratio = expansion_error(0.1) / expansion_error(0.05)
assert abs(order_ratio - 8) < 0.4   # next order shifts the ratio slightly


# ---------- test: apparent activation energy ----------
def log_conc(beta):
    return np.log(np.exp(-beta * (2.5 + levels)).sum())


beta, step = 1 / kT, 1e-3
slope = -(log_conc(beta + step) - log_conc(beta - step)) / (2 * step)
mean_e = delta / (1 + 3 * np.exp(delta / kT))
assert abs(slope - 2.5 - mean_e) < 1e-7


# ---------- charge states at a given Fermi level ----------
def formation(ef):
    g3 = G3_edge - 3 * ef
    return g3 + ef - level_32, g3


def concentrations(ef, weight2=z2):
    g2, g3 = formation(ef)
    return (N_site * weight2 * np.exp(-g2 / kT),
            N_site * z3 * np.exp(-g3 / kT))


def population_difference(ef):
    g2, g3 = formation(ef)
    return np.log(np.exp(-(g2 + levels) / kT).sum()) + g3 / kT


equal_level = brentq(population_difference, -2, 1)
level_shift = kT * np.log(z2 / z3)
assert abs(equal_level - level_32 - level_shift) < 1e-9


# ---------- test: feedback when holes balance a doubly charged acceptor ----
def self_balanced(g):
    def charge(logp):
        p = 10**logp
        return p - 1e24 / p - 2 * g * 1e48 / p**2
    p = 10**brentq(charge, 13, 20, xtol=1e-13)
    return g * 1e48 / p**2


feedback_factor = self_balanced(8) / self_balanced(1)
assert abs(feedback_factor - 8**(1 / 3)) < 1e-6


# ---------- worked example ----------
def band_density(mass):
    return 2e-6 * (mass * const.m_e * const.k * T
                   / (2 * np.pi * const.hbar**2))**1.5


Nc, Nv = band_density(mass_e), band_density(mass_h)
ef = kT * np.log(N_donor / Nc)
G2, G3 = formation(ef)
c2, c3 = concentrations(ef)
c2_single, _ = concentrations(ef, 1.0)
c_sum, c_sum_single = c2 + c3, c2_single + c3


def net_negative(e, weight2):
    d2, d3 = concentrations(e, weight2)
    return (Nc * np.exp(e / kT) + 2 * d2 + 3 * d3 - N_donor
            - Nv * np.exp(-(e + gap) / kT))


ef_sc = brentq(net_negative, -2, 0, args=(z2,), xtol=1e-13)
ef_sc1 = brentq(net_negative, -2, 0, args=(1.0,), xtol=1e-13)
c2_sc, c3_sc = concentrations(ef_sc)
c2_sc1, c3_sc1 = concentrations(ef_sc1, 1.0)
factor_sc = c2_sc / c2_sc1
assert abs(factor_sc / z2 - 1) < 0.05   # donors nearly fix the Fermi level

# ---------- sizes of neglected effects ----------
z_tunnel = np.exp(-np.linalg.eigvalsh(
    internal_hamiltonian(delta, hop, 0)) / kT).sum()
field_change = 2 * np.sinh(mu_b * field / (2 * kT))**2
eta = ef / kT
fermi = quad(lambda y: 2 / np.sqrt(np.pi) * np.sqrt(y)
             / (1 + np.exp(y - eta)), 0, 60)[0]
carrier_error = 1 - fermi / np.exp(eta)
z1 = pairs_of_holes = len(list(itertools.combinations(range(4), 2)))
z1 = pairs_of_holes * z_pair
ratio_1_to_2 = z1 / z2 * np.exp(-(ef - level_21) / kT)
debye = np.sqrt(eps_r * const.epsilon_0 * const.k * T
                / (const.e**2 * N_donor * 1e6))
screen = const.e / (8 * np.pi * eps_r * const.epsilon_0 * debye)
mode, softening, modes = 0.05, 0.10, 12
vibration = (np.sinh(mode / (2 * kT))
             / np.sinh((1 - softening) * mode / (2 * kT)))**modes
binding = 1.0
bound_ratio = 12 * N_donor / N_site * np.exp(binding / kT)


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Anneal temperature", T, "K")
show("Thermal energy kT", kT, "eV", ".5f")
show("Cation site density", N_site, "cm^-3")
show("Donor density", N_donor, "cm^-3")
show("Electron mass", mass_e, "m_e")
show("Hole mass", mass_h, "m_e")
show("Gap at anneal temperature", gap, "eV")
show("G(3-) with Fermi level at band edge", G3_edge, "eV")
show("3-/2- level without degeneracy, from band edge", level_32, "eV")
show("Axial minus basal energy", delta, "eV")
show("Conduction-band effective density", Nc, "cm^-3")
show("Fermi level from band edge", ef, "eV")
show("G(2-) at this Fermi level", G2, "eV")
show("G(3-) at this Fermi level", G3, "eV")
show("Basal orientations", orbit_sizes[0])
show("Axial orientations", orbit_sizes[1])
show("z(2-) at anneal temperature", z2)
show("z(2-) at 300 K", z_hole(k_ev * 300))
show("kT ln z(2-)", level_shift, "eV")
show("Equal-population Fermi level from band edge", equal_level, "eV")
show("Mean internal excitation energy, 2-", mean_e, "eV")
show("c(2-), one internal state", c2_single, "cm^-3")
show("c(2-), all internal states", c2, "cm^-3")
show("c(3-)", c3, "cm^-3")
show("Total, one internal state", c_sum_single, "cm^-3")
show("Total, all internal states", c_sum, "cm^-3")
show("Enhancement of total", c_sum / c_sum_single)
show("Self-consistent Fermi level from band edge", ef_sc, "eV", ".5f")
show("Self-consistent c(2-)", c2_sc, "cm^-3")
show("Self-consistent c(3-)", c3_sc, "cm^-3")
show("Self-consistent enhancement of c(2-)", factor_sc)
show("Self-consistent enhancement of total",
     (c2_sc + c3_sc) / (c2_sc1 + c3_sc1))
show("Hole-balanced acceptor, charge 2-, factor for z=8", feedback_factor)
show("fcc nearest-neighbour pairs per site", pairs_per_site)
show("Expansion error ratio on halving energies", order_ratio)
show("Site-blocking fraction", c_sum / N_site)
show("Assumed tunnelling energy", hop, "eV")
show("Relative change of z(2-) by tunnelling", z_tunnel / z2 - 1)
show("Relative change of z(2-) in 1 T", field_change)
show("Relative error of Boltzmann electron density", carrier_error)
show("Assumed 2-/1- level from band edge", level_21, "eV")
show("Assumed singlet-triplet energy", J, "eV")
show("z(1-), two holes, all neighbour pairs taken as equivalent", z1)
show("Neglected c(1-)/c(2-)", ratio_1_to_2)
show("Assumed relative permittivity", eps_r)
show("Debye length", debye * 1e9, "nm")
show("Linear screening factor on c(2-), fixed E_F", np.exp(4 * screen / kT))
show("Linear screening factor on c(3-), fixed E_F", np.exp(9 * screen / kT))
show("Assumed vibrational quantum", mode, "eV")
show("Assumed softening", 100 * softening, "%")
show("Number of softened modes", modes)
show("Vibrational factor", vibration)
show("Assumed donor-vacancy binding energy", binding, "eV")
show("Donor-bound to free 3- vacancies", bound_ratio)
show("Factor from 0.1 eV error in G, fixed E_F", np.exp(0.1 / kT))
print("OK")
```

Running it gives:

```
Anneal temperature: 1400 K
Thermal energy kT: 0.12064 eV
Cation site density: 4.4e+22 cm^-3
Donor density: 1e+17 cm^-3
Electron mass: 0.2 m_e
Hole mass: 1.5 m_e
Gap at anneal temperature: 2.8 eV
G(3-) with Fermi level at band edge: 0.5 eV
3-/2- level without degeneracy, from band edge: -0.7 eV
Axial minus basal energy: 0.05 eV
Conduction-band effective density: 2.263e+19 cm^-3
Fermi level from band edge: -0.6541 eV
G(2-) at this Fermi level: 2.508 eV
G(3-) at this Fermi level: 2.462 eV
Basal orientations: 3
Axial orientations: 1
z(2-) at anneal temperature: 7.321
z(2-) at 300 K: 6.289
kT ln z(2-): 0.2402 eV
Equal-population Fermi level from band edge: -0.4598 eV
Mean internal excitation energy, 2-: 0.009024 eV
c(2-), one internal state: 4.115e+13 cm^-3
c(2-), all internal states: 3.013e+14 cm^-3
c(3-): 6.021e+13 cm^-3
Total, one internal state: 1.014e+14 cm^-3
Total, all internal states: 3.615e+14 cm^-3
Enhancement of total: 3.566
Self-consistent Fermi level from band edge: -0.65501 eV
Self-consistent c(2-): 2.967e+14 cm^-3
Self-consistent c(3-): 5.884e+13 cm^-3
Self-consistent enhancement of c(2-): 7.247
Self-consistent enhancement of total: 3.531
Hole-balanced acceptor, charge 2-, factor for z=8: 2
fcc nearest-neighbour pairs per site: 6
Expansion error ratio on halving energies: 8.082
Site-blocking fraction: 8.216e-09
Assumed tunnelling energy: 0.01 eV
Relative change of z(2-) by tunnelling: 0.01085
Relative change of z(2-) in 1 T: 1.151e-07
Relative error of Boltzmann electron density: 0.001559
Assumed 2-/1- level from band edge: -1.2 eV
Assumed singlet-triplet energy: 0.05 eV
z(1-), two holes, all neighbour pairs taken as equivalent: 21.96
Neglected c(1-)/c(2-): 0.0325
Assumed relative permittivity: 9
Debye length: 24.5 nm
Linear screening factor on c(2-), fixed E_F: 1.114
Linear screening factor on c(3-), fixed E_F: 1.276
Assumed vibrational quantum: 0.05 eV
Assumed softening: 10 %
Number of softened modes: 12
Vibrational factor: 3.599
Assumed donor-vacancy binding energy: 1 eV
Donor-bound to free 3- vacancies: 0.1085
Factor from 0.1 eV error in G, fixed E_F: 2.291
OK
```
